# Collapse and Revival of the NV Echo in a 13C Bath: verification in Python

```python
"""
Result under test: the Hahn echo of a spin-1 centre (levels m=0 and m=-1) in
a bath of independent spin-1/2 nuclei is
  L(tau) = prod_k [1 - 2 sin^2(theta_k) sin^2(w_L tau/2) sin^2(w_1k tau/2)],
which collapses and returns to 1 when the pulse spacing tau is a multiple of
the bare nuclear Larmor period, because <0|S|0> = 0.
Symbols: D zero-field splitting; ge, gn electron and nuclear gyromagnetic
ratios over 2 pi; A hyperfine tensor; theta_k angle between the nuclear
precession axes in the two electron levels; w_L, w_1k precession frequencies.
Internal units: MHz (ordinary frequency), microsecond, tesla, nanometre.
H = D Sz^2 + ge B.S - gn B.I + S.A.I
"""
import numpy as np
from scipy import constants as const

D = 3000.0
gn = 10.0
B0 = 5e-3
density, r_min, r_max = 2.0, 0.5, 4.0
ge = abs(const.physical_constants['electron g factor'][0]) \
    * const.physical_constants['Bohr magneton'][0] / const.h * 1e-6
# point-dipole constant in MHz nm^3
dipole = const.mu_0 / (4 * np.pi) * (ge * 1e6) * (gn * 1e6) * const.h * 1e27 * 1e-6

root = np.sqrt(0.5)
Sx = root * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
Sy = root * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
Sz = np.diag([1.0, 0.0, -1.0]).astype(complex)
S = np.array([Sx, Sy, Sz])
I = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                   complex)
zhat = np.array([0.0, 0.0, 1.0])


def dipole_tensors(positions):
    r = np.linalg.norm(positions, axis=1)
    n = positions / r[:, None]
    return dipole / r[:, None, None]**3 * (
        3 * n[:, :, None] * n[:, None, :] - np.eye(3))


def electron_hamiltonian(field):
    return D * Sz @ Sz + ge * np.einsum('i,ijk->jk', field, S)


def electron_spin_means(field):
    """<S> in the electron eigenstates, ordered m = 0, -1, +1."""
    vec = np.linalg.eigh(electron_hamiltonian(field))[1]
    return np.array([[np.vdot(vec[:, j], S[i] @ vec[:, j]).real
                      for i in range(3)] for j in range(3)])


def nuclear_fields(spin_mean, field, tensors):
    return -gn * field + np.einsum('i,kij->kj', spin_mean, tensors)


def echo_formula(ha, hb, taus):
    taus = np.atleast_1d(taus)
    wa, wb = np.linalg.norm(ha, axis=1), np.linalg.norm(hb, axis=1)
    cross = np.cross(ha / wa[:, None], hb / wb[:, None])
    sin2 = np.sum(cross**2, axis=1)[:, None]
    factors = 1 - 2 * sin2 * np.sin(np.pi * wa[:, None] * taus)**2 \
        * np.sin(np.pi * wb[:, None] * taus)**2
    return np.prod(factors, axis=0)


def propagators(h, tau):
    e, v = np.linalg.eigh(np.einsum('ki,iab->kab', h, I))
    return np.einsum('kab,kb,kcb->kac', v, np.exp(-2j * np.pi * e * tau), v.conj())


def echo_matrices(ha, hb, tau):
    """Echo from the definition: explicit propagators and traces."""
    ua, ub = propagators(ha, tau), propagators(hb, tau)
    traces = np.einsum('kab,kbc,kdc,kad->k', ub, ua, ub.conj(), ua.conj())
    return np.prod(0.5 * traces)


# random bath
rng = np.random.default_rng(7)
count = int(round(density * 4 * np.pi / 3 * (r_max**3 - r_min**3)))
radius = rng.uniform(r_min**3, r_max**3, count)**(1 / 3)
direction = rng.normal(size=(count, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
A = dipole_tensors(radius[:, None] * direction)
field = B0 * zhat
wL = gn * B0
TL = 1 / wL
means = electron_spin_means(field)
assert np.allclose(means[0], 0, atol=1e-12)
assert np.allclose(means[1], -zhat, atol=1e-12)
h0 = nuclear_fields(means[0], field, A)
h1 = nuclear_fields(means[1], field, A)
A_perp = np.hypot(A[:, 2, 0], A[:, 2, 1])
w1 = np.linalg.norm(h1, axis=1)

# closed form against explicit propagators
for tau in (0.7, 2.0, 3.3, 10.0, 17.0, 19.5, 20.0, 41.0):
    direct = echo_matrices(h0, h1, tau)
    assert abs(direct - echo_formula(h0, h1, tau)[0]) < 1e-9
revivals = [echo_matrices(h0, h1, n * TL).real for n in (1, 2, 5)]
assert np.allclose(revivals, 1, atol=1e-9)

# full electron plus two nuclei, with all nonsecular hyperfine terms
pair = dipole_tensors(np.array([[0.4, 0.2, 0.5], [-0.3, 0.6, 0.6]]))
one2, one3 = np.eye(2), np.eye(3)
H = np.kron(electron_hamiltonian(field), np.eye(4))
for k in range(2):
    nuc = [np.kron(I[j], one2) if k == 0 else np.kron(one2, I[j]) for j in range(3)]
    H = H - gn * B0 * np.kron(one3, nuc[2])
    for i in range(3):
        for j in range(3):
            H = H + pair[k, i, j] * np.kron(S[i], nuc[j])
energy, vectors = np.linalg.eigh(H)
swap = np.kron(np.array([[1, 0, 0], [0, 0, 1], [0, 1, 0]]), np.eye(4))
start = np.array([0, 1, 1]) / np.sqrt(2)
rho0 = np.kron(np.outer(start, start), np.eye(4) / 4)


def full_echo(tau):
    U = (vectors * np.exp(-2j * np.pi * energy * tau)) @ vectors.conj().T
    W = U @ swap @ U
    rho = (W @ rho0 @ W.conj().T).reshape(3, 4, 3, 4)
    return 2 * np.trace(rho[2, :, 1, :])


pair0 = nuclear_fields(means[0], field, pair)
pair1 = nuclear_fields(means[1], field, pair)
full_taus = np.array([3.0, 7.0, 10.0, 13.0, TL])
full_values = np.array([full_echo(t) for t in full_taus])
# tolerance covers second-order hyperfine phases of order A^2 tau / D
full_error = np.max(np.abs(full_values - echo_formula(pair0, pair1, full_taus)))
assert full_error < 3e-3
assert np.min(full_values.real) < 0.9

# position of the revival follows the bare Larmor period at two fields
peaks = []
for b in (B0, 2 * B0):
    period = 1 / (gn * b)
    scan = np.linspace(0.6, 1.4, 1778) * period
    f = b * zhat
    curve = echo_formula(nuclear_fields(0 * zhat, f, A),
                         nuclear_fields(-zhat, f, A), scan)
    peaks.append(scan[np.argmax(curve)])
    assert abs(peaks[-1] - period) < 1e-3 * period

# collapse
scan = np.linspace(0, TL, 20001)
curve = echo_formula(h0, h1, scan)
t_collapse = scan[np.argmax(curve < np.exp(-1))]
middle = (scan > 0.4 * TL) & (scan < 0.6 * TL)
middle_max = np.max(np.abs(curve[middle]))
assert middle_max < 0.15
sum_perp = np.sum(A_perp**2)
short = 0.1
early_law = (2 * np.pi)**4 * wL**2 * sum_perp * short**4 / 8
early_direct = -np.log(echo_matrices(h0, h1, short).real)
assert abs(early_direct / early_law - 1) < 0.02
t_quartic = (8 / ((2 * np.pi)**4 * wL**2 * sum_perp))**0.25

# weak-coupling law for the distant nuclei only
far = radius > 2.0
far_curve = echo_formula(h0[far], h1[far], scan)
far_law = np.exp(-2 * np.sum((A_perp[far] / wL)**2) * np.sin(np.pi * wL * scan)**4)
far_error = np.max(np.abs(far_curve - far_law))
assert far_error < 0.03 and far_curve.min() < 0.9

# revival width from the curvature at the peak
G = np.sum((A_perp / w1)**2 * np.sin(np.pi * w1 * TL)**2)
sigma = 1 / (2 * np.pi * wL * np.sqrt(G))
step = 0.01
logs = [np.log(echo_matrices(h0, h1, TL + s * step).real) for s in (-1, 1)]
assert abs(-np.mean(logs) / (0.5 * (step / sigma)**2) - 1) < 0.01

# level pairs without an m=0 member
window = np.linspace(0.6, 1.4, 4001) * TL
other = {}
for name, s in (('m=+1/-1', 1.0), ('spin-1/2', 0.5)):
    ha = nuclear_fields(s * zhat, field, A)
    hb = nuclear_fields(-s * zhat, field, A)
    other[name] = (echo_matrices(ha, hb, TL).real,
                   np.max(echo_formula(ha, hb, window)),
                   echo_matrices(ha[far], hb[far], TL).real)
    assert other[name][0] < 0.95 and other[name][1] < 0.95
    assert other[name][2] > 0.98

# m=0 doublet beyond first order, with a strong coupling tensor in MHz
strong = np.array([[5.0, 1, 2], [1, 4, -1], [2, -1, 6]])


def doublet_splitting(b):
    h = np.kron(electron_hamiltonian(b * zhat), one2) - gn * b * np.kron(one3, I[2])
    for i in range(3):
        for j in range(3):
            h = h + strong[i, j] * np.kron(S[i], I[j])
    levels = np.linalg.eigvalsh(h)
    return levels[1] - levels[0]


zero_gap = doublet_splitting(0.0)
assert zero_gap < 1e-9
eps = ge * B0
second = np.cross(strong[0], strong[1]) * eps / (D**2 - eps**2)
split_law = np.linalg.norm(-wL * zhat + second)
split_exact = doublet_splitting(B0)
assert abs(split_exact - split_law) < 0.03 * abs(split_law - wL)

# tilted field: induced electron spin in m=0 and damaged revivals
tilt_rows = []
for angle in (5, 30):
    a = np.radians(angle)
    f = B0 * np.array([np.sin(a), 0, np.cos(a)])
    m = electron_spin_means(f)
    law = -2 * ge * f[0] * D / (D**2 - (ge * f[2])**2)
    assert abs(m[0, 0] / law - 1) < 0.01
    ha, hb = nuclear_fields(m[0], f, A), nuclear_fields(m[1], f, A)
    tilt_rows.append((angle, m[0, 0], echo_matrices(ha, hb, TL).real,
                      echo_matrices(ha, hb, 5 * TL).real))
assert tilt_rows[1][3] < 0.95

near = np.argmin(radius)
print(f"zero-field splitting D = {D:.0f} MHz")
print(f"electron gyromagnetic ratio / 2pi = {ge:.1f} MHz/T")
print(f"nuclear gyromagnetic ratio / 2pi = {gn:.1f} MHz/T")
print(f"field B = {B0*1e3:.1f} mT")
print(f"electron Zeeman frequency = {eps:.2f} MHz")
print(f"nuclear density = {density:.1f} nm^-3, shell {r_min} to {r_max} nm")
print(f"number of nuclei = {count}")
print(f"dipole constant = {dipole*1e3:.3f} kHz nm^3")
print(f"Larmor frequency = {wL*1e3:.2f} kHz")
print(f"Larmor period T_L = {TL:.3f} us; total echo time 2 T_L = {2*TL:.3f} us")
print(f"nearest nucleus: distance = {radius[near]:.4f} nm")
print(f"nearest nucleus: A_zz = {A[near,2,2]*1e3:.2f} kHz")
print(f"nearest nucleus: A_perp = {A_perp[near]*1e3:.2f} kHz")
print(f"nearest nucleus: frequency in m=-1 = {w1[near]*1e3:.2f} kHz")
print(f"nearest nucleus: sin^2(theta) = {(A_perp[near]/w1[near])**2:.4f}")
print(f"nearest nucleus: echo factor at T_L/2 = "
      f"{echo_formula(h0[near:near+1], h1[near:near+1], TL/2)[0]:.4f}")
print(f"range of m=-1 frequencies = {w1.min()*1e3:.2f} to {w1.max()*1e3:.2f} kHz")
print(f"root of summed A_perp^2 = {np.sqrt(sum_perp)*1e3:.2f} kHz")
print(f"collapse: tau where L first falls below 1/e = {t_collapse:.3f} us")
print(f"collapse: quartic-law estimate of that tau = {t_quartic:.3f} us")
print(f"early -ln L at tau = {short} us: direct {early_direct:.4e}, law {early_law:.4e}")
for fraction in (0.05, 0.1, 0.25, 0.5, 0.75, 0.9, 0.95, 1.0):
    value = echo_matrices(h0, h1, fraction * TL).real
    print(f"L at tau = {fraction*TL:.2f} us: {value:+.5f}")
print(f"largest |L| for tau between 0.4 and 0.6 T_L = {middle_max:.5f}")
print(f"revival peak at {B0*1e3:.0f} mT: {peaks[0]:.2f} us; "
      f"at {2*B0*1e3:.0f} mT: {peaks[1]:.2f} us")
print(f"revival sum G = {G:.4f}; Gaussian width sigma = {sigma:.3f} us")
print(f"nuclei beyond 2 nm: count {far.sum()}, L at T_L/2 = "
      f"{far_curve[10000]:.4f}, weak law {far_law[10000]:.4f}")
print(f"largest error of weak law beyond 2 nm = {far_error:.4f}")
print(f"full electron + 2 nuclei: smallest L = {full_values.real.min():.4f}, "
      f"L at T_L = {full_values[-1].real:.6f}")
print(f"full simulation minus product formula, largest = {full_error:.1e}")
for name, row in other.items():
    print(f"pair {name}: L at T_L = {row[0]:+.4f}, max in 0.6-1.4 T_L = {row[1]:.4f}")
    print(f"pair {name}, nuclei beyond 2 nm only: L at T_L = {row[2]:.5f}")
print(f"strong tensor, m=0 splitting at B=0: below 1e-6 kHz is {zero_gap*1e3 < 1e-6}")
print(f"strong tensor, m=0 splitting at B: exact {split_exact*1e3:.4f} kHz, "
      f"second order {split_law*1e3:.4f} kHz")
for angle, sx, first, fifth in tilt_rows:
    print(f"tilt {angle} deg: <S_x> in m=0 = {sx:.5f}, "
          f"L at T_L = {first:.4f}, at 5 T_L = {fifth:.4f}")
print("all good")
```

Output:

```
zero-field splitting D = 3000 MHz
electron gyromagnetic ratio / 2pi = 28025.0 MHz/T
nuclear gyromagnetic ratio / 2pi = 10.0 MHz/T
field B = 5.0 mT
electron Zeeman frequency = 140.12 MHz
nuclear density = 2.0 nm^-3, shell 0.5 to 4.0 nm
number of nuclei = 535
dipole constant = 18.570 kHz nm^3
Larmor frequency = 50.00 kHz
Larmor period T_L = 20.000 us; total echo time 2 T_L = 40.000 us
nearest nucleus: distance = 0.7137 nm
nearest nucleus: A_zz = 85.81 kHz
nearest nucleus: A_perp = 47.31 kHz
nearest nucleus: frequency in m=-1 = 143.82 kHz
nearest nucleus: sin^2(theta) = 0.1082
nearest nucleus: echo factor at T_L/2 = 0.7916
range of m=-1 frequencies = 36.15 to 143.82 kHz
root of summed A_perp^2 = 112.82 kHz
collapse: tau where L first falls below 1/e = 4.086 us
collapse: quartic-law estimate of that tau = 3.564 us
early -ln L at tau = 0.1 us: direct 6.1965e-07, law 6.1989e-07
L at tau = 1.00 us: +0.99405
L at tau = 2.00 us: +0.91794
L at tau = 5.00 us: +0.16905
L at tau = 10.00 us: +0.03121
L at tau = 15.00 us: +0.23773
L at tau = 18.00 us: +0.82415
L at tau = 19.00 us: +0.96063
L at tau = 20.00 us: +1.00000
largest |L| for tau between 0.4 and 0.6 T_L = 0.05713
revival peak at 5 mT: 20.00 us; at 10 mT: 10.00 us
revival sum G = 0.6909; Gaussian width sigma = 3.830 us
nuclei beyond 2 nm: count 478, L at T_L/2 = 0.7396, weak law 0.7364
largest error of weak law beyond 2 nm = 0.0047
full electron + 2 nuclei: smallest L = 0.2216, L at T_L = 1.000000
full simulation minus product formula, largest = 1.9e-05
pair m=+1/-1: L at T_L = -0.0840, max in 0.6-1.4 T_L = 0.3413
pair m=+1/-1, nuclei beyond 2 nm only: L at T_L = 0.99989
pair spin-1/2: L at T_L = +0.5407, max in 0.6-1.4 T_L = 0.6659
pair spin-1/2, nuclei beyond 2 nm only: L at T_L = 1.00000
strong tensor, m=0 splitting at B=0: below 1e-6 kHz is True
strong tensor, m=0 splitting at B: exact 49.7032 kHz, second order 49.7039 kHz
tilt 5 deg: <S_x> in m=0 = -0.00816, L at T_L = 0.9999, at 5 T_L = 0.9860
tilt 30 deg: <S_x> in m=0 = -0.04673, L at T_L = 0.9816, at 5 T_L = 0.6534
all good
```
